# Why a Nanoscale Heater Sees a Reduced Apparent Thermal Conductivity

**Question.** A small metal disc heats a crystal, and Fourier's law is fitted to its temperature rise and heat flow. Why does the fitted conductivity fall below the bulk value when the phonon mean free path is comparable to the disc or longer, although the crystal has not changed?

**Answer.** Fourier's law lets the heat flux grow without limit as the heater shrinks, because the temperature gradient beneath it steepens as one over its size. Phonons cannot follow. A surface at a given temperature emits only a certain energy per area and time, however small it is. When the free path is long, few emitted phonons come back and this emission is nearly the whole heat flow. It is less than Fourier's law demands, and a fit assigns the deficit to the conductivity.

## What the fit assumes

Let the disc have radius $a$ and lie on a half-space $z>0$. Its temperature exceeds that of the distant solid by a small $\Delta T$, and no heat crosses the rest of the surface. In Fourier's description a surface element $dA'$ with flux $q$ into the solid produces the temperature rise $q\,dA'/(2\pi k d)$ at distance $d$, since its heat spreads over hemispheres of area $2\pi d^2$. The flux

$$q(r)=\frac{2k\Delta T}{\pi\sqrt{a^2-r^2}}$$

makes the disc isothermal. To see this, choose a point on the disc and use polar coordinates $(d,\varphi)$ about it, so that $dA'/d=dd\,d\varphi$. Opposite directions together form a chord. If $2h$ is its length and $u$ is measured from its midpoint, then $a^2-r^2=h^2-u^2$ along it, and

$$T=\frac{1}{2\pi k}\,\frac{2k\Delta T}{\pi}\int_0^\pi d\varphi\int_{-h}^{h}\frac{du}{\sqrt{h^2-u^2}}
=\frac{\Delta T}{\pi^2}\,\pi\cdot\pi=\Delta T .$$

The total heat flow is

$$Q_F=\int_0^a 2\pi r\,q\,dr=4k\Delta T\int_0^a\frac{r\,dr}{\sqrt{a^2-r^2}}=4ka\Delta T .$$

An experimenter who measures $Q$ and trusts this law therefore reports

$$k_{\rm app}=\frac{Q}{4a\Delta T}.$$

This number describes heater and solid together. It is not a local property of the crystal.

## What the phonons do

Let phonon mode group $i$ have heat capacity $C_i$ per volume, speed $v_i$, relaxation time $\tau_i$ and mean free path $\Lambda_i=v_i\tau_i$, all independent of direction. Let $\theta_i(\mathbf r,\mathbf s)$ be the excess temperature that describes the occupation of phonons moving along the unit vector $\mathbf s$. The steady, linearized Boltzmann equation in the relaxation-time approximation is

$$\Lambda_i\,\mathbf s\cdot\nabla\theta_i=\tilde\theta-\theta_i .$$

Collisions conserve energy, so $\sum_i (C_i/\tau_i)(\tilde\theta-\langle\theta_i\rangle)=0$, where the brackets average over directions. Hence

$$\tilde\theta=\sum_i p_i\langle\theta_i\rangle,\qquad p_i=\frac{C_i/\tau_i}{\sum_j C_j/\tau_j}.$$

Where $\tilde\theta$ varies little over a free path, $\theta_i\approx\tilde\theta-\Lambda_i\mathbf s\cdot\nabla\tilde\theta$. The flux is $\sum_iC_iv_i\langle\mathbf s\,\theta_i\rangle$, and $\langle s_\alpha s_\beta\rangle=\delta_{\alpha\beta}/3$, so Fourier's law follows with

$$k=\frac13\sum_i C_iv_i\Lambda_i .$$

This is the bulk conductivity. Beneath a small heater the expansion behind it fails.

The disc is taken to be black: it absorbs every arriving phonon and emits an equilibrium distribution at $\Delta T$. The free surface reflects specularly. Each emitted direction carries the energy density $C_i\Delta T/4\pi$ per solid angle. With $\mu$ the cosine to the normal, the emitted flux is

$$q_{\rm em}=\sum_i\frac{C_iv_i\Delta T}{4\pi}\,2\pi\int_0^1\mu\,d\mu=\frac{\Delta T}{4}\sum_iC_iv_i .$$

It contains neither the heater size nor the free path.

Some of this energy returns. The Boltzmann equation says how much, because it describes a random walk of energy packets. A packet in mode $i$ flies an exponentially distributed distance of mean $\Lambda_i$. At a collision its energy is handed on in a random direction to a mode drawn with probability $p_j$, since collisions refill mode $j$ at the rate $C_j\tilde\theta/\tau_j$. The equation is linear, so packets do not influence one another. Let $P_{\rm esc}$ be the probability that an emitted packet never returns to the disc. The distant solid has zero excess and sends nothing back, so

$$Q=\pi a^2\,\frac{\Delta T}{4}\Big(\sum_iC_iv_i\Big)P_{\rm esc}.$$

Division by $4ka\Delta T$ gives

$$\frac{k_{\rm app}}{k}=\frac{\pi a\sum_i C_iv_i}{16k}\,P_{\rm esc}
=\frac{3\pi a}{16\bar\Lambda}\,P_{\rm esc},\qquad
\bar\Lambda=\frac{\sum_iC_iv_i\Lambda_i}{\sum_iC_iv_i}.$$

Within this model the result holds for any ratio of free path to heater size. Because $P_{\rm esc}\le1$,

$$\frac{k_{\rm app}}{k}\le\frac{3\pi a}{16\bar\Lambda}\approx0.589\,\frac{a}{\bar\Lambda}.$$

Suppression is thus guaranteed once $\bar\Lambda>0.589\,a$. This is a sufficient condition and not a threshold: phonons that return reduce $k_{\rm app}$ further, and it may lie well below $k$ for larger heaters too.

## Which phonons are suppressed

In Fourier's description mode group $i$ contributes $k_i=C_iv_i\Lambda_i/3$ to the conductivity, and its share of the heat is $4k_ia\Delta T$. The disc emits $\pi a^2C_iv_i\Delta T/4$ into this group. What it absorbs from the group cannot be negative, because no excess temperature in this problem is negative. The net heat $Q_i$ launched into the group therefore obeys

$$\frac{Q_i}{4k_ia\Delta T}\le\frac{\pi a^2C_iv_i/4}{4aC_iv_i\Lambda_i/3}=\frac{3\pi a}{16\Lambda_i}.$$

Modes with $\Lambda_i\gg a$ must fall far short of their share. They owe their large part in bulk conduction to the distance over which they carry energy, whereas the heater fills them only at a rate set by $C_iv_i$. For short paths the bound exceeds one and demands nothing.

## The nearly ballistic limit

For a disc much smaller than the free paths, $P_{\rm esc}$ is close to one. The first correction comes from phonons that collide once and fly straight back. Take a single path $\Lambda$ first, and let $\Omega(\mathbf x)$ be the solid angle of the disc seen from $\mathbf x$.

Emission with the cosine law has the probability density $\cos\vartheta/(\pi\cdot\pi a^2)$ per disc area and solid angle, where $\vartheta$ is the angle to the normal. A disc element $dA$ at distance $\rho$ from $\mathbf x$ therefore adds $\cos\vartheta\,dA/(\pi^2a^2\rho^2)$ to the expected path length per volume there, and $\cos\vartheta\,dA/\rho^2$ is the solid angle of the element seen from $\mathbf x$. The expected path length per volume at $\mathbf x$ is then $\Omega/(\pi^2a^2)$, and the collision density is $\Omega/(\pi^2a^2\Lambda)$ if earlier collisions are neglected. After the collision all directions are equally likely, so the chance of aiming at the disc is $\Omega/4\pi$. Specular reflection adds nothing at this order: a phonon reflected outside the disc moves upward and needs another collision to return. Thus

$$1-P_{\rm esc}\approx\frac{1}{4\pi^3a^2\Lambda}\int_{z>0}\Omega^2\,d^3x .$$

With $\Omega=\int dA\,z/|\mathbf x-\mathbf s|^3$, where $\mathbf s$ now runs over disc points, we need the integral of $z^2/(r_1^3r_2^3)$ for two disc points a distance $d$ apart. Here $r_1$ and $r_2$ are the distances from $\mathbf x$ to $\mathbf s$ and $\mathbf s'$. Let $F=\int d^3x/(r_1r_2)$ over a large ball of radius $R$. Since $\nabla_s^2(1/r_1)=-4\pi\delta(\mathbf x-\mathbf s)$, we have $\nabla_s^2F=-4\pi/d$. Because $\nabla^2d=2/d$, it follows that $F=-2\pi d$ plus a smooth part. That part has the form $R\,f(\mathbf s/R,\mathbf s'/R)$, so its second derivatives vanish as $1/R$. Moreover, $\partial_{s_z}(1/r_1)=z/r_1^3$ for a point on the surface, and likewise for $\mathbf s'$. Over all space, therefore,

$$\int\frac{z^2}{r_1^3r_2^3}\,d^3x=\partial_{s_z}\partial_{s'_z}(-2\pi d)=2\pi\,\partial_{s_z}^2d=\frac{2\pi}{d}.$$

The sign changes because $d$ depends on $s_z-s'_z$, and $\partial_{s_z}^2d=1/d$ when both points lie in the surface. The integrand is even in $z$, so the half-space gives $\pi/d$.

The remaining integral over pairs of disc points follows from chords. About a fixed point, $\int dA'/d=\int d\varphi\,\ell$, where $\ell$ is the distance to the rim in direction $\varphi$. Now fix $\varphi$ and integrate over the first point. A chord of length $L=2\sqrt{a^2-y^2}$ contributes $\int_0^L\ell\,d\ell=L^2/2=2(a^2-y^2)$, hence

$$\iint\frac{dA\,dA'}{d}=2\pi\int_{-a}^{a}2(a^2-y^2)\,dy=\frac{16\pi a^3}{3}.$$

Therefore $\int\Omega^2d^3x=16\pi^2a^3/3$, and

$$1-P_{\rm esc}\approx\frac{4a}{3\pi\Lambda}\approx0.424\,\frac a\Lambda .$$

For a spectrum, $1/\Lambda$ is replaced by $\langle1/\Lambda\rangle=\sum_i(C_iv_i/\Lambda_i)/\sum_iC_iv_i$, because the chance of an early collision is set by the emitted mode. The formula requires $a$ to be small against nearly all the paths that matter.

Random walks sampled from the Boltzmann equation test this limit. At $\Lambda=40a$ they give a return probability of 0.0105, with a standard error of 0.0002; the formula gives 0.0106.

## The diffusive limit and the range between

When $\Lambda\ll a$, an emitted phonon collides close to the disc and usually returns. Fourier's law then holds over nearly the whole field, so $Q\to4ka\Delta T$, and the general result requires

$$P_{\rm esc}\to\frac{16\Lambda}{3\pi a}.$$

Emission still far exceeds the net flow, but almost all of it is paid back. Bulk conduction is thus a small difference between large opposite flows, while the ballistic heater has nearly lost the return flow.

A simple interpolation adds the resistances of the two limits:

$$\frac{\Delta T}{Q}\approx\frac1{4ka}+\frac{4}{\pi a^2Cv}
=\frac1{4ka}\left(1+\frac{16\Lambda}{3\pi a}\right),$$

where $k=Cv\Lambda/3$ was used in the second term. Hence $k_{\rm app}/k\approx1/(1+16\Lambda/3\pi a)$. The walks show its quality:

| $\Lambda/a$ | $k_{\rm app}/k$, walks | added resistances |
|---|---|---|
| 0.05 | 0.91 | 0.92 |
| 0.30 | 0.694 | 0.663 |
| 1.0 | 0.395 | 0.371 |
| 3.0 | 0.171 | 0.164 |

The first entry has a standard error of about 0.015, so the two values there agree within noise. In the other rows the interpolation is 4 to 6 % low relative to the walks. The change is gradual, and nothing special happens at $\Lambda=a$.

The walks are stopped at their first collision outside a hemisphere of radius $4a$ or more, and a late return is added. Following the Boltzmann equation backward along a flight shows that $\tilde\theta/\Delta T$ at a collision point equals the probability that a walk from there reaches the disc. Far away $\tilde\theta\approx Q/(2\pi kr)$, so this probability is $2a(k_{\rm app}/k)/(\pi r)$. In the InP spectrum below, some paths exceed the radius of the hemisphere and this far field underestimates $\tilde\theta$, because modes with such paths do not yet conduct their full share at that distance. The late-return probability added there is below 5 %, and its shortfall leaves $k_{\rm app}/k$ too high by up to about 1 % of its value, comparable to the sampling noise for the larger discs.

## Numbers for indium phosphide

InP is a cubic semiconductor in which phonons carry most of the heat. The inputs are rough typical values at 300 K: lattice constant 0.59 nm, an average sound speed $v$ of 3300 m/s, and $k=70$ W/(m K). With four formula units per cubic cell, their density is $n=4/(0.59\ \mathrm{nm})^3$. The Brillouin zone is replaced by a sphere of radius $k_Z=(6\pi^2n)^{1/3}$, and $x$ is the wave number divided by $k_Z$. Three equal acoustic branches have

$$\omega=\frac{2vk_Z}{\pi}\sin\frac{\pi x}{2},\qquad v_x=v\cos\frac{\pi x}{2},\qquad \Lambda_x=\frac{v_x}{B\omega^2}.$$

The heat capacity per interval $dx$ is $9nx^2k_B\,y^2e^y/(e^y-1)^2$ with $y=\hbar\omega/k_BT$, and $B$ is fixed by the bulk conductivity. Optical phonons, differences between branches and the special role of momentum-conserving collisions are left out.

The model gives $\bar\Lambda=222$ nm and an emission conductance $\frac14\sum C_iv_i=237$ MW/(m² K). For a disc of radius 50 nm the emission bound is

$$\frac{3\pi a}{16\bar\Lambda}=0.589\times\frac{50}{221.8}=0.133 .$$

The walks give $P_{\rm esc}=0.773$, so

$$\frac{k_{\rm app}}k=0.1328\times0.7734=0.103,\qquad k_{\rm app}=7.2\ \mathrm{W/(m\,K)}.$$

At a rise of 10 K the heat flow is $4\times7.19\times(50\times10^{-9})\times10$ W, or 14 µW, where Fourier's law predicts 140 µW. Read the other way, at this same heat flow Fourier's law predicts a rise of about 1 K instead of 10 K.

The first-return formula is outside its range here. With $1/\langle1/\Lambda\rangle=52.5$ nm it would give a return probability of $0.424\times50/52.5=0.40$, against $1-0.773=0.23$ from the walks. For a mathematical test disc of radius 0.2 nm, formula and walks agree: both give 0.0016.

The heat launched by the 50 nm disc, sorted by path, shows where the deficit lies:

| Path (nm) | share of bulk $k$ | heat / Fourier share |
|---|---|---|
| below 100 | 0.124 | 0.39 |
| 100 to 500 | 0.366 | 0.123 |
| above 500 | 0.510 | 0.018 |

The products of the last two columns add up to 0.103, as they must. In this model spectrum the longest paths carry half of the bulk conduction but supply only $0.510\times0.0181/0.103\approx9\,\%$ of the heat leaving this disc.

Larger discs recover slowly. Radii of 150 and 500 nm give $k_{\rm app}/k=0.227$ and 0.427. For 500 nm the emission bound is 1.33 and guarantees no reduction, yet less than half of the bulk value remains. A single path equal to $\bar\Lambda$ would give about 0.57 by the interpolation, so one average path does not represent this broad spectrum. The slow recovery, like the large share of long paths in the table, comes from the assumed scattering rate $B\omega^2$. The emission bound does not depend on that law, since $\bar\Lambda=3k/\sum_iC_iv_i$. A rate that rises more weakly with frequency narrows the spectrum and moves the values for large discs toward the single-path figure, and a steeper one lowers them. These numbers describe the model spectrum, not a measured spectrum of InP.

Applying the interpolation to each mode separately and summing with the weights $k_i/k$ gives 0.096, 0.205 and 0.379 for the three radii. These are 6, 10 and 11 % below the walks. The estimate combines two approximations, the interpolation itself and the neglect of energy exchange between modes, and their effects have not been separated.

## What a real heater changes

A metal film on InP is not a black contact. A rough interface conductance of 100 MW/(m² K) corresponds to an area resistance of 10 m² K/GW. The Fourier resistance of the 50 nm disc, $\pi a/4k$, is 0.56 in the same unit, and ballistic suppression raises it to 5.5. If the interface is simply added and not subtracted in the analysis, the apparent ratio becomes $0.561/(5.462+10)=0.036$ instead of 0.103. This is a rough figure, because a measured interface resistance may already contain part of the emission limit. In the ballistic regime the interface and the emission limit both contribute to $\Delta T/Q$ in proportion to one over the heater area, so the size dependence of very small heaters alone cannot separate them. The temperature in our formula is that of the phonons emitted into the crystal, and not that of the metal.

The dispersion matters as well. A linear dispersion, with $k$ held fixed, would raise the emission conductance by a factor of 2.7 and the bound for the 50 nm disc from 0.13 to 0.36. The strength of the suppression is therefore much less certain than its existence. At 400 K, if the scattering rate grows in proportion to temperature and the heat capacities stay fixed, the bound rises to 0.18 because the paths shorten.

Optical phonons and momentum-conserving collisions are not estimated here. Several other neglected effects are small for the 50 nm disc. A diffusely reflecting free surface lowers $k_{\rm app}/k$ by less than 1 %. Modes with wavelengths above the heater diameter, for which a particle picture is doubtful, carry 1 % of the bulk conductivity. Modes with paths longer than a 350 µm wafer carry 2 %. A rise of 10 K changes the emission conductance by 0.05 %, although the scattering rate near the heater would change by up to about 3 %.

Long lines, closely spaced heaters and pulsed heating need their own Fourier reference and their own escape problem, so the factor $3\pi/16$ does not carry over to them. The full numerical output follows below.

## Values computed for the example and the checks

```
disc heat flow Q/(k a dT): 4.0000
first-return coefficient (quadrature): 0.4244
launch-limit coefficient 3pi/16: 0.5890
One path L: L/a, P_esc, std error, k_app/k, added-resistance formula
   0.05  0.0771  0.0013  0.9085  0.9218
   0.30  0.3533  0.0021  0.6936  0.6626
   1.00  0.6707  0.0021  0.3950  0.3707
   3.00  0.8688  0.0015  0.1706  0.1641
  40.00  0.9895  0.0002  0.0146  0.0145
return probability at L/a=40: walk 0.01047, formula 0.01061
InP inputs (rough typical values):
  lattice constant 0.59 nm, sound speed 3300 m/s
  bulk k 70 W/(m K), T 300 K, heater rise 10 K
acoustic heat capacity: 0.790 MJ/(m3 K)
top frequency: 3.51 THz
flux-weighted mean free path: 221.8 nm
inverse of flux-averaged 1/L: 52.5 nm
ballistic conductance sum(Cv)/4: 236.7 MW/(m2 K)
radius below which k_app<k is guaranteed: 377 nm
return probability, 0.2 nm test disc: walk 0.00161, formula 0.00162
InP: radius nm, launch limit, P_esc, k_app/k, std error, k_app W/(m K),
     independent-mode added-resistance estimate of k_app/k
     50  0.1328  0.7734  0.1027  0.0001  7.19  0.0961
    150  0.3984  0.5687  0.2266  0.0008  15.86  0.2050
    500  1.3280  0.3213  0.4267  0.0031  29.87  0.3789
50 nm heater: path band nm, share of bulk k, heat launched / Fourier share
  0 to 100: 0.124, 0.3921
  100 to 500: 0.366, 0.1230
  500 to inf: 0.510, 0.0181
Checks of the model, 50 nm heater:
heat flow at 10 K rise: 14.38 uW
heat flow by Fourier's law: 140.00 uW
mean heat flux: 1.831 GW/m2
area resistance, Fourier: 0.561 m2 K/GW
area resistance, with ballistic limit: 5.462 m2 K/GW
interface resistance (rough 100 MW/(m2 K)): 10.0 m2 K/GW
k_app/k if interface is not subtracted: 0.0363
k_app/k with diffuse free surface: 0.1020
launch conductance, linear/sine dispersion: 2.71
share of k with wavelength above heater diameter: 0.0107
share of k with path above 350 um wafer: 0.0207
change of launch conductance by finite rise: 0.05 %
launch limit at 400 K (rate prop. to T): 0.1771
```
